\section*{Thermionic emission from a tungsten filament}

\subsection*{Problem}

A straight tungsten filament of diameter $d = 0.1~\mathrm{mm}$ and length $L = 10~\mathrm{mm}$ is held at $T = 2500~\mathrm{K}$ in vacuum. Model its surface by an assumed work function $W = 4.5~\mathrm{eV}$ and an assumed reflection probability $r = 0.05$ for electrons that strike it from outside. Both are uniform over the surface and independent of temperature, and $r$ is the same for all electron momenta. Reflection is specular and elastic.

The lateral surface emits, and every emitted electron is collected. The potential just outside the surface is flat: fields and space charge are left out of the model.

\begin{enumerate}
\item[(a)] Derive the emitted current density $J$ as a function of $T$.
\item[(b)] Find $J$ and the emission current $I$.
\item[(c)] Find the mean kinetic energy of the emitted electrons just outside the surface, and the kinetic power they carry.
\item[(d)] By what factor does $J$ grow if the filament becomes $25~\mathrm{K}$ hotter?
\end{enumerate}

\textbf{Conventions.} The elementary charge $e$ is positive, $m$ is the free-electron mass, $k$ is the Boltzmann constant and $h$ is the Planck constant. $W$ is the energy of an electron at rest just outside the surface minus the chemical potential $\mu$ of the electrons in the metal. $J$ and $I$ are magnitudes; since electrons carry negative charge, the conventional current points into the filament.

\subsection*{Solution}

\subsubsection*{Step 1: Close the box}

Enclose the hot filament in a cavity at the same temperature and let an electron vapour build up until equilibrium is reached. Treat the vapour as an ideal gas of free electrons. At equilibrium it has the same $\mu$ as the metal.

\textbf{Pause and predict.} Which mass will enter the result: the free mass, or an effective mass from the metal's band structure?

We shall count electron states in the vapour, so the free mass enters. Measured from $\mu$, a vapour electron of momentum $\mathbf p$ has energy $W + p^2/2m$. Its Fermi--Dirac occupation is
\begin{equation}
f = \frac{1}{e^{(W+p^2/2m)/kT}+1} \approx e^{-(W+p^2/2m)/kT}.
\label{eq:occ}
\end{equation}
The approximate form exceeds the full one by the relative amount $e^{-(W+p^2/2m)/kT}$, which is at most $e^{-W/kT}$. For this filament
\begin{equation}
kT = 0.2154~\mathrm{eV}, \qquad \frac{W}{kT} = 20.888, \qquad e^{-W/kT} = 8.48 \times 10^{-10},
\end{equation}
so we use the approximate form.

\subsubsection*{Step 2: Count the electrons moving away}

Let $z$ point out of the metal, along the local surface normal. With two spin states, the vapour holds $2f\,d^3p/h^3$ electrons per volume in the momentum element $d^3p$. Those with $p_z>0$ move away at normal speed $p_z/m$. Their number per area and time is
\begin{equation}
\Gamma = \frac{2}{h^3}\,e^{-W/kT}\int_{p_z>0} \frac{p_z}{m}\, e^{-p^2/2mkT}\,d^3p .
\label{eq:flux}
\end{equation}

\textbf{Pause and predict.} Which power of $T$ will stand in front of the exponential? Treat the three momentum directions separately before reading on.

The two directions along the surface give
\begin{equation}
\iint e^{-(p_x^2+p_y^2)/2mkT}\,dp_x\,dp_y = 2\pi m kT ,
\end{equation}
and the normal direction gives
\begin{equation}
\int_0^\infty \frac{p_z}{m}\,e^{-p_z^2/2mkT}\,dp_z = kT .
\end{equation}
Each result contributes one power of $T$, so the prefactor goes as $T^2$:
\begin{equation}
\Gamma = \frac{4\pi m (kT)^2}{h^3}\,e^{-W/kT}.
\label{eq:gamma}
\end{equation}

\subsubsection*{Step 3: Separate emission from reflection}

\textbf{Pause and predict.} Is $e\Gamma$ already the emitted current density?

It is not, unless $r=0$. The outgoing stream contains emitted electrons and reflected ones. In equilibrium the incoming stream mirrors the outgoing one, with $p_z$ reversed. Specular reflection therefore supplies a fraction $r$ of the outgoing stream at every momentum, and emission must supply the remaining fraction $1-r$.

Now remove the vapour while the electrons in the metal stay in equilibrium at $T$. Emission is set by the state of the metal, so it continues at the same rate. Multiplying by the charge gives the Richardson--Dushman equation:
\begin{equation}
J = A_0(1-r)\,T^2 e^{-W/kT}, \qquad A_0 = \frac{4\pi m e k^2}{h^3}.
\label{eq:rd}
\end{equation}
This answers (a). Numerically,
\begin{equation}
A_0 = 120.2~\mathrm{A\,cm^{-2}\,K^{-2}} .
\end{equation}

\subsubsection*{Step 4: Insert the filament data}

Equation~\eqref{eq:rd} gives
\begin{align}
J &= (120.2~\mathrm{A\,cm^{-2}\,K^{-2}})(1-0.05)(2500~\mathrm{K})^2\, e^{-20.888} \nonumber\\
  &= 0.605~\mathrm{A\,cm^{-2}} .
\end{align}

\textbf{Pause and predict.} Which area turns this into a current: the cross-section of the wire or its lateral surface?

Electrons leave through the lateral surface,
\begin{equation}
S = \pi d L = \pi(0.1~\mathrm{mm})(10~\mathrm{mm}) = 0.0314~\mathrm{cm^2},
\end{equation}
so the answer to (b) is completed by
\begin{equation}
I = JS = (0.605~\mathrm{A\,cm^{-2}})(0.0314~\mathrm{cm^2}) = 19.0~\mathrm{mA}.
\end{equation}

\subsubsection*{Step 5: Find the energy carried away}

\textbf{Pause and predict.} An electron in the vapour has mean kinetic energy $\tfrac32 kT$. Will the mean over the emitted stream be smaller, equal or larger?

The stream weights each electron by $p_z$, which favours fast normal motion. The normal part of the mean becomes
\begin{equation}
\left\langle \frac{p_z^2}{2m}\right\rangle =
\frac{\displaystyle\int_0^\infty \frac{p_z^2}{2m}\,p_z\,e^{-p_z^2/2mkT}\,dp_z}
{\displaystyle\int_0^\infty p_z\,e^{-p_z^2/2mkT}\,dp_z} = kT .
\end{equation}
The two directions along the surface carry no such weight and contribute $\tfrac12 kT$ each. Because $r$ is the same for all momenta, the factor $1-r$ cancels from the mean. Hence
\begin{equation}
\langle E_{\mathrm{kin}}\rangle = 2kT = 0.431~\mathrm{eV},
\end{equation}
which is larger than $\tfrac32 kT$. The current $I$ carries $I/e$ electrons per time, so the kinetic power is
\begin{equation}
P_{\mathrm{kin}} = \frac{I}{e}\,2kT = (19.0~\mathrm{mA})(0.431~\mathrm{V}) = 8.19~\mathrm{mW}.
\end{equation}
This answers (c).

\subsubsection*{Step 6: Heat the filament}

Let $T' = T + 25~\mathrm{K} = 2525~\mathrm{K}$. In the ratio of current densities, $A_0$ and $1-r$ cancel:
\begin{equation}
\frac{J(T')}{J(T)} = \left(\frac{T'}{T}\right)^2 \exp\!\left[\frac{W}{k}\left(\frac1T-\frac1{T'}\right)\right].
\end{equation}

\textbf{Pause and predict.} Which factor contributes more to the growth, the square or the exponential?

The square equals $1.020$ and the exponential equals $1.230$, so the exponential contributes more. Their product answers (d):
\begin{equation}
\frac{J(T')}{J(T)} = 1.254.
\end{equation}

\subsubsection*{Step 7: Check by a second route}

\textbf{Pause and predict.} Kinetic theory gives the one-way flux in a gas of density $n$ and mean speed $\bar v$ as $n\bar v/4$. What should $(1-r)\,e\,n\bar v/4$ equal for the equilibrium vapour?

It should equal $J$. Integrating $2f/h^3$ over all momenta gives the density
\begin{equation}
n = 2\left(\frac{2\pi m kT}{h^2}\right)^{3/2} e^{-W/kT} = 5.12 \times 10^{11}~\mathrm{cm^{-3}},
\end{equation}
and the Maxwell distribution gives the mean speed
\begin{equation}
\bar v = \sqrt{\frac{8kT}{\pi m}} = 3.11 \times 10^{7}~\mathrm{cm\,s^{-1}} .
\end{equation}
Therefore
\begin{equation}
(1-r)\,\frac{e n\bar v}{4} = 0.605~\mathrm{A\,cm^{-2}},
\end{equation}
in agreement with Step 4.